# Mean-field spin-orbit coupling with fitted Coulomb and one-centre exchange terms: a numerical check

```python
"""Mean-field Breit-Pauli spin-orbit operator: density-fitted Coulomb part and
one-centre exchange part, compared with the full four-index operator.

Result under test (atomic units, real orbitals, g_s = 2):
    h = (alpha^2/2) sum_a i F^a s_a,   F = W + J - 1.5 K
    G[a,m,n,k,l] = ((grad m x grad n)_a | k l)     two-electron integrals
    W = integral of V_nuc (grad m x grad n)        nuclear part
    J = G contracted with the density P            Coulomb part
    K = K1 - K1^T, K1[m,n] = sum P[k,l] G[k,n,m,l] exchange part
The splitting constant of one pi electron is A = -(alpha^2/2) F^z[x,y].
Example: NO = closed-shell RHF core of NO+ plus one electron in pi*.
"""
import time
import numpy as np
from scipy import constants
from pyscf import gto, scf, df, dft, lib
from pyscf.df.incore import aux_e2

lib.num_threads(1)
HARTREE_CM = constants.physical_constants[
    'hartree-inverse meter relationship'][0] / 100
PREF = 0.5 * constants.fine_structure**2 * HARTREE_CM   # cm^-1 per atomic unit
JKFIT, JFIT = 'def2-universal-jkfit', 'weigend'


def coulomb(G, P):
    return np.einsum('xpqrs,rs->xpq', G, P)


def exchange(G, P):
    K1 = np.einsum('xkqpl,kl->xpq', G, P)
    return K1 - K1.transpose(0, 2, 1)


def four_index(mol, shells=None):
    G = mol.intor('int2e_p1vxp1', comp=3, shls_slice=shells)
    n = round((G.size / 3)**0.25)
    return G.reshape(3, n, n, n, n)


def full_operator(mol, P):
    start = time.perf_counter()
    G = four_index(mol)
    J, K = coulomb(G, P), exchange(G, P)
    return J, K, G.size, time.perf_counter() - start


def fitted_coulomb(mol, P, auxname):
    start = time.perf_counter()
    aux = df.make_auxmol(mol, auxname)
    metric = aux.intor('int2c2e')
    B = aux_e2(mol, aux, 'int3c2e', aosym='s1')
    b = np.einsum('pqQ,pq->Q', B, P)
    c = np.linalg.solve(metric, b)
    D = aux_e2(mol, aux, 'int3c2e_pvxp1', aosym='s1', comp=3)
    J = np.dot(D, c)
    count = metric.size + B.size + D.size
    return J, c @ b, aux.nao, count, time.perf_counter() - start


def one_centre(mol, P, with_coulomb=False):
    start = time.perf_counter()
    n = mol.nao
    J, K, count = np.zeros((3, n, n)), np.zeros((3, n, n)), 0
    for s0, s1, p0, p1 in mol.aoslice_by_atom():
        G = four_index(mol, (s0, s1) * 4)
        block = P[p0:p1, p0:p1]
        K[:, p0:p1, p0:p1] = exchange(G, block)
        if with_coulomb:
            J[:, p0:p1, p0:p1] = coulomb(G, block)
        count += G.size
    return J, K, count, time.perf_counter() - start


def core_and_pi(bond, basis, guess=None):
    """RHF of NO+ with ten sigma and four pi electrons in axial symmetry.
    Returns molecule, density, and orbitals [occupied, pi*x, pi*y]."""
    mol = gto.M(atom=[['N', (0, 0, 0)], ['O', (0, 0, bond)]], basis=basis,
                charge=1, spin=0, unit='Angstrom', symmetry=True, verbose=0)
    mf = scf.RHF(mol)
    mf.irrep_nelec = {'A1': 10, 'E1x': 2, 'E1y': 2}
    mf.conv_tol = 1e-11
    mf.max_cycle = 200
    mf.kernel(dm0=guess)
    if not mf.converged:            # second-order solver, same configuration
        mf = mf.newton()
        mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    P = np.array(mf.make_rdm1())
    coeff, energy = np.array(mf.mo_coeff), np.array(mf.mo_energy)
    filled = np.array(mf.mo_occ) > 0
    order = np.argsort(energy[~filled])
    e, virtual = energy[~filled][order], coeff[:, ~filled][:, order]
    first = next(i for i in range(len(e) - 1) if e[i+1] - e[i] < 1e-5)
    pair = virtual[:, first:first+2]
    # Align the pair with x and y through its values at two points near N.
    points = mol.atom_coord(0) + np.array([[0.6, 0, 0], [0, 0.6, 0]])
    values = mol.eval_gto('GTOval_sph', points) @ pair
    rotation = values / np.sqrt(abs(np.linalg.det(values)))
    assert np.allclose(rotation @ rotation.T, np.eye(2), atol=1e-4)
    return mol, P, np.hstack([coeff[:, filled], pair @ rotation.T])


def splitting(X, C):
    return -PREF * C[:, -2] @ X[2] @ C[:, -1]


def largest(X, C):
    return PREF * abs(np.einsum('pi,xpq,qj->xij', C, X, C, optimize=True)).max()


def block_split(mol, X, C):
    """Contributions of same-atom and different-atom blocks of X to A."""
    same = np.zeros_like(X)
    for _, _, p0, p1 in mol.aoslice_by_atom():
        same[:, p0:p1, p0:p1] = X[:, p0:p1, p0:p1]
    return splitting(same, C), splitting(X - same, C)


# Spin weights of the mean field, from explicit fermion operators -------------
def ladder(det, sign, orbital, create):
    occupied = (det >> orbital) & 1
    if occupied == int(create):
        return 0, 0
    parity = bin(det & ((1 << orbital) - 1)).count('1')
    return det ^ (1 << orbital), sign * (-1)**parity


SPIN = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
rng = np.random.default_rng(4)
Gr = rng.normal(size=(3, 4, 4, 4, 4))
Gr = Gr - Gr.transpose(0, 2, 1, 3, 4)
Gr = Gr + Gr.transpose(0, 1, 2, 4, 3)
core = 0b1111                       # spatial orbitals 0 and 1 doubly occupied
states = [core | (1 << so) for so in range(4, 8)]
explicit = np.zeros((4, 4), complex)
unit = np.eye(2)
for p, q, r, s in np.ndindex(4, 4, 4, 4):
    for a, b, c, d in np.ndindex(2, 2, 2, 2):
        amp = 1j * sum(Gr[k, p, q, r, s] * (SPIN[k, a, b] * unit[c, d]
                       + 2 * unit[a, b] * SPIN[k, c, d]) for k in range(3))
        if amp == 0:
            continue
        for col, ket in enumerate(states):
            det, sign = ket, 1
            for so, create in ((2*q+b, False), (2*s+d, False),
                               (2*r+c, True), (2*p+a, True)):
                det, sign = ladder(det, sign, so, create)
                if sign == 0:
                    break
            if sign and det in states:
                explicit[states.index(det), col] += sign * amp
Pr = np.diag([2.0, 2.0, 0.0, 0.0])
Fr = coulomb(Gr, Pr) - 1.5 * exchange(Gr, Pr)
field = sum(np.kron(1j * Fr[k, 2:, 2:], SPIN[k]) for k in range(3))
det_error = abs(explicit - field).max()
assert abs(explicit).max() > 0.1 and det_error < 1e-11
print(f'determinant test, largest deviation: {det_error:.1e} (random units)')

# Full and approximate operators in two orbital bases -------------------------
BOND = 1.15
print(f'bond length: {BOND:.2f} angstrom; alpha^2/2 = {PREF:.5f} cm^-1 per a.u.')
saved = {}
for basis in ('def2-svp', 'unc-def2-svp'):
    mol, P, C = core_and_pi(BOND, basis)
    W = mol.intor('int1e_pnucxp', comp=3)
    J, K, nfull, tfull = full_operator(mol, P)
    Jfit, fitself, naux, nfit, tfit = fitted_coulomb(mol, P, JKFIT)
    Jsmall, smallself, nsmall, _, _ = fitted_coulomb(mol, P, JFIT)
    J1 = one_centre(mol, P, True)[0]
    _, K1c, none, tone = one_centre(mol, P)
    F = W + J - 1.5 * K
    Fapp = W + Jfit - 1.5 * K1c
    A, Aapp = splitting(F, C), splitting(Fapp, C)
    errJ, errJs = splitting(Jfit - J, C), splitting(Jsmall - J, C)
    dK = -1.5 * (K1c - K)
    errK, errJ1 = splitting(dK, C), splitting(J1 - J, C)
    sameK, diffK = block_split(mol, dK, C)
    sameJ, diffJ = block_split(mol, J1 - J, C)
    print(f'[{basis}] functions {mol.nao}, JK-fit {naux}, J-fit {nsmall}')
    print(f'  A parts: nuclear {splitting(W, C):.3f}, Coulomb '
          f'{splitting(J, C):.3f}, exchange {splitting(-1.5*K, C):.3f} cm^-1')
    print(f'  A full {A:.3f}, A approximate {Aapp:.3f} cm^-1, '
          f'error {100*(Aapp/A-1):.3f} %')
    print(f'  Coulomb fit error in A: JK-fit {errJ:.2e}, J-fit {errJs:.2e} cm^-1')
    print(f'  one-centre exchange error in A: {errK:.4f} cm^-1')
    print(f'    same-atom blocks {sameK:.4f}, different-atom blocks '
          f'{diffK:.4f} cm^-1')
    print(f'  one-centre Coulomb error in A (counterexample): {errJ1:.3f} cm^-1')
    print(f'    same-atom blocks {sameJ:.3f}, different-atom blocks '
          f'{diffJ:.3f} cm^-1')
    print(f'  largest orbital-element error: fit {largest(Jfit-J, C):.2e}, '
          f'exchange {largest(dK, C):.4f} cm^-1')
    assert abs(errJ) < 0.1 and abs(errK) < 0.05 * abs(A)
    assert abs(errJ1) > abs(errK)
    # Sign and size of A from the four spin-orbitals of the pi* shell.
    Fpi = np.einsum('pi,xpq,qj->xij', C[:, -2:], F, C[:, -2:], optimize=True)
    H = PREF * sum(np.kron(1j * Fpi[k], SPIN[k]) for k in range(3))
    levels, vectors = np.linalg.eigh(H)
    jz = np.kron([[0, -1j], [1j, 0]], unit) + np.kron(unit, SPIN[2])
    upper = vectors[:, 2:]
    omega2 = np.trace(upper.conj().T @ jz @ jz @ upper).real / 2
    assert abs(levels[3] - levels[0] - A) < 1e-4 and abs(omega2 - 2.25) < 1e-5
    if basis == 'def2-svp':
        saved = dict(mol=mol, P=P, C=C, W=W, J=J, K=K, errJ=errJ, errJs=errJs,
                     fitself=fitself, smallself=smallself, errK=errK,
                     cost=(nfull, nfit, none, tfull, tfit, tone))

# Quadrature of the original grad V x grad form -------------------------------
mol, P, C = saved['mol'], saved['P'], saved['C']
grid = dft.gen_grid.Grids(mol)
grid.level = 2
grid.build()
keep = grid.weights != 0
coords, weights = grid.coords[keep], grid.weights[keep]
nocc = C.shape[1] - 2
ix, iy = nocc, nocc + 1
quad = np.zeros(3)                  # nuclear, Coulomb, exchange
gg = 0.0                            # Coulomb self-repulsion of the curl density


def cross_z(v, grad):
    return v[0] * grad[1] - v[1] * grad[0]


for start in range(0, len(weights), 1000):
    R, w = coords[start:start+1000], weights[start:start+1000]
    phi = np.einsum('dgp,pi->dig', mol.eval_gto('GTOval_sph_deriv1', R), C)
    val, grad = phi[0], phi[1:]
    charges = gto.fakemol_for_charges(R)
    T = aux_e2(mol, charges, 'int3c2e_ip1', aosym='s1', comp=3)
    M = np.einsum('apqg,pi,qj->aijg', T, C, C, optimize=True)
    E = M + M.transpose(0, 2, 1, 3)  # gradient of the potential of each pair
    nuclear = np.zeros((3, len(w)))
    for Z, X in zip(mol.atom_charges(), mol.atom_coords()):
        nuclear += Z * (R - X).T / np.linalg.norm(R - X, axis=1)**3
    quad[0] -= w @ (val[ix] * cross_z(nuclear, grad[:, iy]))
    for k in range(nocc):
        quad[1] -= 2 * w @ (val[ix] * cross_z(E[:, k, k], grad[:, iy]))
        quad[2] -= 2 * w @ (val[k] * cross_z(E[:, ix, k], grad[:, iy]))
        quad[2] -= 2 * w @ (val[ix] * cross_z(E[:, k, iy], grad[:, k]))
    D = aux_e2(mol, charges, 'int3c2e_pvxp1', aosym='s1', comp=3)
    vg = np.einsum('pqg,p,q->g', D[2], C[:, ix], C[:, iy], optimize=True)
    gg += w @ (cross_z(grad[:, ix], grad[:, iy]) * vg)

analytic = np.array([C[:, ix] @ saved[name][2] @ C[:, iy]
                     for name in ('W', 'J', 'K')])
relative = abs(quad / analytic - 1)
print(f'quadrature test, relative deviations: nuclear {relative[0]:.1e}, '
      f'Coulomb {relative[1]:.1e}, exchange {relative[2]:.1e}')
assert relative.max() < 1e-3        # limited by the finite integration grid

# Cauchy-Schwarz bound on the fitting error -----------------------------------
self_energy = np.einsum('pqrs,pq,rs->', mol.intor('int2e'), P, P, optimize=True)
for label, fitted, error in (('JK-fit', saved['fitself'], saved['errJ']),
                             ('J-fit', saved['smallself'], saved['errJs'])):
    residual = self_energy - fitted
    assert residual > 0 and gg > 0
    bound = PREF * np.sqrt(gg * residual)
    print(f'{label}: residual (drho|drho) {residual:.3e} hartree, '
          f'bound on A error {bound:.3e} cm^-1')
    assert abs(error) <= bound

# Dependence of the one-centre exchange error on bond length -----------------
# Each stretched bond starts from the density of the previous one.
trend, previous = [], None
for bond in (BOND, 1.40, 1.80):
    m, Pm, Cm = core_and_pi(bond, 'def2-svp', previous)
    previous = Pm
    _, Km, _, _ = full_operator(m, Pm)
    dKm = -1.5 * (one_centre(m, Pm)[1] - Km)
    trend.append(largest(dKm, Cm))
    print(f'bond {bond:.2f} angstrom: exchange error in A '
          f'{splitting(dKm, Cm):.4f}, largest element {trend[-1]:.4f} cm^-1')
assert trend[-1] < trend[0]

# Cost for one molecule and for two parallel copies ---------------------------
DISTANCE = 4.0
pair = gto.M(atom=[['N', (0, 0, 0)], ['O', (0, 0, BOND)],
                   ['N', (DISTANCE, 0, 0)], ['O', (DISTANCE, 0, BOND)]],
             basis='def2-svp', charge=2, spin=0, unit='Angstrom', verbose=0)
P2 = np.kron(np.eye(2), P)
C2 = np.vstack([C, np.zeros_like(C)])
J2, K2, nfull2, tfull2 = full_operator(pair, P2)
Jf2, _, _, nfit2, tfit2 = fitted_coulomb(pair, P2, JKFIT)
_, Ko2, none2, tone2 = one_centre(pair, P2)
for copies, cost in ((1, saved['cost']),
                     (2, (nfull2, nfit2, none2, tfull2, tfit2, tone2))):
    nf, nj, nk, tf, tj, tk = cost
    print(f'copies {copies}: integrals full {nf}, fit {nj}, one-centre {nk}; '
          f'ratio {nf/(nj+nk):.2f}')
    print(f'  time full {tf:.3f}, fit {tj:.3f}, one-centre {tk:.3f} s; '
          f'ratio {tf/(tj+tk):.1f}')
errJ2, errK2 = splitting(Jf2 - J2, C2), splitting(-1.5 * (Ko2 - K2), C2)
print(f'two copies {DISTANCE:.1f} angstrom apart, errors in A of the first: '
      f'fit {errJ2:.2e}, exchange {errK2:.4f} cm^-1')
assert tfull2 > tfit2 + tone2
assert abs(errK2 - saved['errK']) < 0.1 and abs(errJ2) < 0.1
print('verified')
```

Output:

```
determinant test, largest deviation: 6.7e-16 (random units)
bond length: 1.15 angstrom; alpha^2/2 = 5.84366 cm^-1 per a.u.
[def2-svp] functions 28, JK-fit 154, J-fit 98
  A parts: nuclear 172.139, Coulomb -44.575, exchange -26.024 cm^-1
  A full 101.540, A approximate 99.532 cm^-1, error -1.977 %
  Coulomb fit error in A: JK-fit -2.77e-04, J-fit 1.74e-03 cm^-1
  one-centre exchange error in A: -2.0075 cm^-1
    same-atom blocks -0.0113, different-atom blocks -1.9962 cm^-1
  one-centre Coulomb error in A (counterexample): -3.185 cm^-1
    same-atom blocks 5.872, different-atom blocks -9.057 cm^-1
  largest orbital-element error: fit 3.05e-03, exchange 2.3946 cm^-1
[unc-def2-svp] functions 48, JK-fit 154, J-fit 98
  A parts: nuclear 172.264, Coulomb -44.477, exchange -25.937 cm^-1
  A full 101.850, A approximate 99.800 cm^-1, error -2.013 %
  Coulomb fit error in A: JK-fit -2.78e-04, J-fit 2.76e-03 cm^-1
  one-centre exchange error in A: -2.0500 cm^-1
    same-atom blocks -0.0603, different-atom blocks -1.9897 cm^-1
  one-centre Coulomb error in A (counterexample): -3.230 cm^-1
    same-atom blocks 5.859, different-atom blocks -9.089 cm^-1
  largest orbital-element error: fit 1.93e-03, exchange 2.3564 cm^-1
quadrature test, relative deviations: nuclear 1.6e-07, Coulomb 3.2e-08, exchange 2.5e-07
JK-fit: residual (drho|drho) 5.508e-05 hartree, bound on A error 4.895e-02 cm^-1
J-fit: residual (drho|drho) 2.022e-04 hartree, bound on A error 9.379e-02 cm^-1
bond 1.15 angstrom: exchange error in A -2.0075, largest element 2.3946 cm^-1
bond 1.40 angstrom: exchange error in A -0.7734, largest element 1.5882 cm^-1
bond 1.80 angstrom: exchange error in A -0.1547, largest element 0.6224 cm^-1
copies 1: integrals full 1843968, fit 506660, one-centre 230496; ratio 2.50
  time full 0.582, fit 0.080, one-centre 0.040 s; ratio 4.8
copies 2: integrals full 29503488, fit 3958416, one-centre 460992; ratio 6.68
  time full 17.684, fit 0.561, one-centre 0.121 s; ratio 25.9
two copies 4.0 angstrom apart, errors in A of the first: fit -2.77e-04, exchange -2.0075 cm^-1
verified
```
